# The Zero of Transverse Piezoresistance in n-Type Silicon on (001): verification in Python

```python
"""
Result under test: for a current in the (001) plane at angle phi from [100],
with uniaxial stress in the plane and perpendicular to the current,
    pi_t = p12 + (D/2) sin(2 phi)^2,   D = p11 - p12 - p44,
and for Smith's n-silicon data its zero nearest [100] is near 30 degrees.
p11, p12, p44: cubic piezoresistance coefficients in 1e-11/Pa.
Tension is positive; shear law: (change of rho_xy)/rho = p44 * stress_xy.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

SMITH = (-102.2, 53.4, -13.6)
UNIT = 1e-11                       # 1/Pa
STRESS = 100e6                     # Pa
TEMPERATURE = 300.0                # K
HOT = 398.0                        # K
DOPING = 1e16                      # cm^-3
C11, C12, C44 = 166e9, 64e9, 80e9  # rough elastic constants, Pa
MASS_L, MASS_T = 0.92, 0.19        # rough valley masses, electron masses
XI_U = 9.0                         # rough shear deformation potential, eV


def axes(deg):
    a = np.radians(deg)
    current = np.array([np.cos(a), np.sin(a), 0.0])
    width = np.array([-np.sin(a), np.cos(a), 0.0])
    return current, width


def resistivity_change(stress, coeffs):
    """Relative resistivity change tensor from the cubic law."""
    p11, p12, p44 = coeffs
    change = p44 * stress
    for i in range(3):
        change[i, i] = (p11 * stress[i, i]
                        + p12 * (np.trace(stress) - stress[i, i]))
    return change


def transverse(deg, coeffs=SMITH):
    current, width = axes(deg)
    change = resistivity_change(np.outer(width, width), coeffs)
    return current @ change @ current


def longitudinal(deg, coeffs=SMITH):
    current, _ = axes(deg)
    change = resistivity_change(np.outer(current, current), coeffs)
    return current @ change @ current


def sideways(deg, coeffs=SMITH):
    current, width = axes(deg)
    change = resistivity_change(np.outer(width, width), coeffs)
    return current @ change @ width


def find_zeros(function):
    """All sign-change zeros for distinct lines, -90 to 90 degrees."""
    grid = np.linspace(-89.73, 90.27, 361)
    values = [function(x) for x in grid]
    return np.array([brentq(function, grid[i], grid[i + 1], xtol=1e-12)
                     for i in range(len(grid) - 1)
                     if values[i] * values[i + 1] < 0])


# Angular formulas against tensor projection
p11, p12, p44 = SMITH
D = p11 - p12 - p44
for angle in np.linspace(-80, 85, 12):
    a = np.radians(angle)
    assert abs(transverse(angle) - p12 - D / 2 * np.sin(2*a)**2) < 1e-10
    assert abs(longitudinal(angle) - p11 + D / 2 * np.sin(2*a)**2) < 1e-10
    assert abs(sideways(angle) - D / 4 * np.sin(4*a)) < 1e-10
    current, _ = axes(angle)
    normal_stress = np.diag([0.0, 0.0, 1.0])
    normal = current @ resistivity_change(normal_stress, SMITH) @ current
    assert abs(normal - p12) < 1e-10

# Zero found by scanning against the closed formula
zeros = find_zeros(transverse)
null = np.min(np.abs(zeros))
sin_squared = -2 * p12 / D
formula_null = 0.5 * np.degrees(np.arcsin(np.sqrt(sin_squared)))
assert len(zeros) == 4
assert abs(null - formula_null) < 1e-8
assert np.allclose(np.sort(zeros), [null - 90, -null, null, 90 - null],
                   atol=1e-8)
assert abs(null - 30) < 0.5
assert abs(longitudinal(null) - (p11 + p12)) < 1e-8

# Equal signs at 0 and 45 degrees must leave no zero
no_null = (p11, p12, -60.0)
assert transverse(0, no_null) * transverse(45, no_null) > 0
assert len(find_zeros(lambda x: transverse(x, no_null))) == 0
assert transverse(0) * transverse(45) < 0

# Slope at the zero, per degree
slope = (transverse(null + 0.01) - transverse(null - 0.01)) / 0.02
slope_formula = D * np.sin(4 * np.radians(null)) * np.pi / 180
assert abs(slope / slope_formula - 1) < 1e-5

# Fixed field direction instead of fixed current direction
current, width = axes(null)
rho = np.eye(3) + resistivity_change(
    STRESS * UNIT * np.outer(width, width), SMITH)
side_ratio = current @ rho @ width
field_driven = 1 / (current @ np.linalg.inv(rho) @ current) - 1
assert abs(field_driven / (-side_ratio**2) - 1) < 0.06
field_turn = np.degrees(np.arctan2(abs(side_ratio), current @ rho @ current))

# Change of dimensions: strain from the inverted elastic matrix
stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
compliance = np.linalg.inv(stiffness)


def strain_tensor(stress):
    strain = stress / (2 * C44)
    np.fill_diagonal(strain, compliance @ np.diag(stress))
    return strain


def dimension_change(deg):
    cur, wid = axes(deg)
    strain = strain_tensor(STRESS * np.outer(wid, wid))
    length, breadth = 1 + cur @ strain @ cur, 1 + wid @ strain @ wid
    return length / (breadth * (1 + strain[2, 2])) - 1


def total_change(deg):
    resistivity = 1 + transverse(deg) * UNIT * STRESS
    return resistivity * (1 + dimension_change(deg)) - 1


resistance_null = np.min(np.abs(find_zeros(total_change)))
assert abs(resistance_null - null) < 1

# Errors of 5 percent in each coefficient
null_range = []
for signs in product((-1, 1), repeat=3):
    trial = tuple(p * (1 + 0.05 * s) for p, s in zip(SMITH, signs))
    roots = find_zeros(lambda x: transverse(x, trial))
    null_range.append(np.min(np.abs(roots)))

# Temperature: common scaling, then p44 held fixed
factor = TEMPERATURE / HOT
common = tuple(factor * p for p in SMITH)
common_null = np.min(np.abs(find_zeros(lambda x: transverse(x, common))))
assert abs(common_null - null) < 1e-8
uneven = (factor * p11, factor * p12, p44)
hot_null = np.min(np.abs(find_zeros(lambda x: transverse(x, uneven))))

# Six-valley model: populations, conductivity tensor, resistivity
thermal_ev = const.k * TEMPERATURE / const.e
mobility = np.full((3, 3), 1 / MASS_T)
np.fill_diagonal(mobility, 1 / MASS_L)


def valley_change(deg, stress_size, along_current=False):
    cur, wid = axes(deg)
    direction = cur if along_current else wid
    strain = strain_tensor(stress_size * np.outer(direction, direction))
    population = np.exp(-XI_U * np.diag(strain) / thermal_ev)
    population /= population.sum()
    resistivity = np.diag(1 / (population @ mobility))
    unstressed = 1 / np.mean(mobility[:, 0])
    return cur @ resistivity @ cur / unstressed - 1


def valley_slope(deg, along_current=False):
    step = 1e5
    return (valley_change(deg, step, along_current)
            - valley_change(deg, -step, along_current)) / (2 * step * UNIT)


valley_p11, valley_p12 = valley_slope(0, True), valley_slope(0)
assert valley_p11 < 0 < valley_p12
assert abs(valley_p11 / valley_p12 + 2) < 1e-4
# p44 = p11 + p12 - 2 pi_t(45 degrees)
valley_p44 = valley_p11 + valley_p12 - 2 * valley_slope(45)
assert abs(valley_p44) < 1e-3
valley_null = np.min(np.abs(find_zeros(valley_slope)))
assert abs(valley_null
           - 0.5 * np.degrees(np.arcsin(np.sqrt(2 / 3)))) < 1e-3
finite_null = np.min(np.abs(find_zeros(
    lambda x: valley_change(x, STRESS))))
residual = valley_change(valley_null, STRESS)
assert abs(residual) < 0.1 * abs(valley_change(0, STRESS))

# Fermi-Dirac reduction of valley transfer at the chosen doping
dos_mass = (MASS_L * MASS_T**2)**(1 / 3) * const.m_e
band_density = 12 * (2 * np.pi * dos_mass * const.k * TEMPERATURE
                     / const.h**2)**1.5 * 1e-6


def fermi_sum(eta, derivative=False):
    def integrand(u):
        f = 1 / (1 + np.exp(u*u - eta))
        return 4 / np.sqrt(np.pi) * u*u * f * (1 - f if derivative else 1)
    return quad(integrand, 0, 9, epsabs=0, epsrel=1e-11)[0]


eta = brentq(lambda x: fermi_sum(x) - DOPING / band_density, -20, 5,
             xtol=1e-12)
reduction = 1 - fermi_sum(eta, True) / fermi_sum(eta)
assert abs(reduction / (DOPING / band_density / 2**1.5) - 1) < 0.01


def percent(coefficient):
    return 100 * coefficient * UNIT * STRESS


print("INPUTS")
print(f"p11, p12, p44 = {p11}, {p12}, {p44} (1e-11/Pa)")
print(f"stress = {STRESS/1e6:.0f} MPa; temperature = {TEMPERATURE:.0f} K")
print(f"doping = {DOPING:.1e} cm^-3")
print(f"rough C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, "
      f"{C44/1e9:.0f} GPa")
print(f"rough valley masses = {MASS_L}, {MASS_T} electron masses")
print(f"rough deformation potential = {XI_U} eV")
print("ZERO OF TRANSVERSE PIEZORESISTANCE")
print(f"D = {D:.1f} (1e-11/Pa)")
print(f"sin^2(2 phi0) = {sin_squared:.5f}")
print(f"sin(2 phi0) = {np.sqrt(sin_squared):.5f}")
print(f"2 phi0 = {2*null:.2f} deg; phi0 = {null:.2f} deg")
print("all zeros (deg):", ", ".join(f"{z:.2f}" for z in np.sort(zeros)))
print("TRANSVERSE COEFFICIENT AND RESISTIVITY CHANGE")
for label, angle in (("0", 0), ("30", 30), ("45", 45)):
    value = transverse(angle)
    print(f"phi = {label} deg: pi_t = {value:.2f} (1e-11/Pa), "
          f"change = {percent(value):.3f} %")
print(f"at phi0: |change| below 1e-6 %: {abs(percent(transverse(null)))<1e-6}")
print(f"longitudinal at phi0 = {longitudinal(null):.1f} (1e-11/Pa), "
      f"change = {percent(longitudinal(null)):.2f} %")
print(f"slope at phi0 = {slope:.3f} (1e-11/Pa per deg)")
print(f"change for +1 deg turn of current and stress together = "
      f"{percent(transverse(null + 1)):.3f} %")
print("SIDEWAYS FIELD AT PHI0")
print(f"coefficient = {sideways(null):.2f} (1e-11/Pa)")
print(f"sideways/forward field = {100*side_ratio:.2f} %")
print(f"turn of field from current = {field_turn:.2f} deg")
print(f"fixed-field resistivity change = {100*field_driven:.3f} %")
print("NEGLECTED EFFECTS")
print(f"dimension change at phi0 = {100*dimension_change(null):.3f} %")
print(f"zero of total resistance = {resistance_null:.2f} deg")
print(f"phi0 for 5 % coefficient errors = {min(null_range):.2f} to "
      f"{max(null_range):.2f} deg")
print(f"hot case: T = {HOT:.0f} K, scale factor = {factor:.3f}")
print(f"phi0 hot, all coefficients scaled = {common_null:.2f} deg")
print(f"phi0 hot, p44 held fixed = {hot_null:.2f} deg")
print(f"six-valley p11, p12 = {valley_p11:.1f}, {valley_p12:.1f} "
      "(1e-11/Pa)")
print(f"six-valley zero, small stress = {valley_null:.2f} deg")
print(f"six-valley zero at example stress = {finite_null:.2f} deg")
print(f"six-valley residual at small-stress zero = {100*residual:.3f} %")
print(f"conduction-band density = {band_density:.2e} cm^-3")
print(f"degeneracy reduction = {100*reduction:.4f} %")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS
p11, p12, p44 = -102.2, 53.4, -13.6 (1e-11/Pa)
stress = 100 MPa; temperature = 300 K
doping = 1.0e+16 cm^-3
rough C11, C12, C44 = 166, 64, 80 GPa
rough valley masses = 0.92, 0.19 electron masses
rough deformation potential = 9.0 eV
ZERO OF TRANSVERSE PIEZORESISTANCE
D = -142.0 (1e-11/Pa)
sin^2(2 phi0) = 0.75211
sin(2 phi0) = 0.86724
2 phi0 = 60.14 deg; phi0 = 30.07 deg
all zeros (deg): -59.93, -30.07, 30.07, 59.93
TRANSVERSE COEFFICIENT AND RESISTIVITY CHANGE
phi = 0 deg: pi_t = 53.40 (1e-11/Pa), change = 5.340 %
phi = 30 deg: pi_t = 0.15 (1e-11/Pa), change = 0.015 %
phi = 45 deg: pi_t = -17.60 (1e-11/Pa), change = -1.760 %
at phi0: |change| below 1e-6 %: True
longitudinal at phi0 = -48.8 (1e-11/Pa), change = -4.88 %
slope at phi0 = -2.140 (1e-11/Pa per deg)
change for +1 deg turn of current and stress together = -0.209 %
SIDEWAYS FIELD AT PHI0
coefficient = -30.66 (1e-11/Pa)
sideways/forward field = -3.07 %
turn of field from current = 1.76 deg
fixed-field resistivity change = -0.099 %
NEGLECTED EFFECTS
dimension change at phi0 = -0.050 %
zero of total resistance = 29.84 deg
phi0 for 5 % coefficient errors = 28.37 to 31.99 deg
hot case: T = 398 K, scale factor = 0.754
phi0 hot, all coefficients scaled = 30.07 deg
phi0 hot, p44 held fixed = 30.89 deg
six-valley p11, p12 = -81.8, 40.9 (1e-11/Pa)
six-valley zero, small stress = 27.37 deg
six-valley zero at example stress = 27.14 deg
six-valley residual at small-stress zero = -0.045 %
conduction-band density = 2.74e+19 cm^-3
degeneracy reduction = 0.0129 %
ALL CHECKS PASSED
```
